# Why SiH3 outnumbers SiH2 in silane discharges: a program that tests the result

```python
"""Why SiH3 outnumbers SiH2 in a silane discharge.

Result under test: for equal production the density ratio SiH3/SiH2 equals
the ratio of mean lives.  SiH2 is lost by insertion into SiH4 at frequency nu;
hydrogen exchange returns SiH3, which therefore lives until it meets a wall:
    life(SiH3) = L^2/(12 D) + L/(2 s),   s = beta v / (2 (2 - beta))
    life(SiH2) = (1/nu) [1 - s tanh(a) / (a (s + (D/lam) tanh(a)))]
    lam = sqrt(D/nu),  a = L/(2 lam)
L: gap, D: diffusion coefficient, beta: wall loss probability,
v: mean thermal speed, s: wall loss speed.  Lengths in cm, times in s.
Insertion constant: k_eff = k_cap w/(w+b), with w the stabilization rate and
b the break-up rate of the hot adduct.
Kinetic inputs are rough typical values, not computed ones.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from pyscf import gto, scf, mp

rng = np.random.default_rng(12345)


# ---------- reaction energies from frozen-core MP2 ----------
def silyl(origin_z, direction, phase, bond=1.485, angle=110.0):
    """Three H atoms on a Si atom; direction points along the free axis."""
    th = np.radians(angle)
    return [("H", (bond*np.sin(th)*np.cos(p), bond*np.sin(th)*np.sin(p),
                   origin_z + direction*bond*np.cos(th)))
            for p in phase + np.radians([0.0, 120.0, 240.0])]


si_si = 2.35
tet = 1.480/np.sqrt(3.0)
half = np.radians(46.0)
disilane = ([("Si", (0, 0, 0)), ("Si", (0, 0, si_si))]
            + silyl(0.0, 1, 0.0) + silyl(si_si, -1, np.pi/3))
molecules = {
    "SiH4": ([("Si", (0, 0, 0))] + [("H", (tet*i, tet*j, tet*i*j))
             for i in (1, -1) for j in (1, -1)], 0),
    "SiH3": ([("Si", (0, 0, 0))] + silyl(0.0, 1, 0.0), 1),
    "SiH2": ([("Si", (0, 0, 0)),
              ("H", (1.516*np.sin(half), 0, 1.516*np.cos(half))),
              ("H", (-1.516*np.sin(half), 0, 1.516*np.cos(half)))], 0),
    "Si2H6": (disilane, 0),
    "Si2H5": (disilane[:-1], 1),
    "H2": ([("H", (0, 0, 0)), ("H", (0, 0, 0.741))], 0),
    "H": ([("H", (0, 0, 0))], 1),
}


def mp2_energy(name, basis, stretch=1.0):
    atoms, spin = molecules[name]
    mol = gto.M(atom=[(el, [float(stretch*c) for c in xyz])
                      for el, xyz in atoms],
                basis=basis, spin=spin, unit="Angstrom", verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.kernel()
    assert mf.converged
    core = 5*sum(el == "Si" for el, _ in atoms)
    corr = 0.0
    if mol.nelectron > 1:
        corr = mp.MP2(mf, frozen=core or None).kernel()[0]
    return mf.e_tot + corr


hartree_ev = const.physical_constants["Hartree energy in eV"][0]


def reaction_energies(basis):
    e = {name: mp2_energy(name, basis) for name in molecules}
    return hartree_ev*np.array([
        e["Si2H6"] - e["SiH2"] - e["SiH4"],
        e["Si2H6"] + e["H"] - e["SiH3"] - e["SiH4"],
        e["Si2H5"] + e["H2"] - e["SiH3"] - e["SiH4"]])


energy_small = reaction_energies("def2-svp")
energy = reaction_energies("def2-tzvp")
basis_shift = energy - energy_small
stretched = hartree_ev*(mp2_energy("Si2H6", "def2-svp", 1.01)
                        - mp2_energy("SiH2", "def2-svp", 1.01)
                        - mp2_energy("SiH4", "def2-svp", 1.01))
geometry_shift = stretched - energy_small[0]
assert energy[0] < -1.5            # insertion strongly exothermic
assert energy[1] > 0.2             # Si2H6 + H is uphill
assert abs(energy[2]) < 0.5        # Si2H5 + H2 is near thermoneutral
assert np.all(np.abs(basis_shift) < 0.3)
assert abs(geometry_shift) < 0.1


# ---------- discharge model ----------
temperature = 500.0      # K
pressure = 0.3           # Torr
gap = 2.5                # cm
pd_product = 250.0       # Torr cm2/s, diffusion coefficient times pressure
beta3, beta2 = 0.25, 0.70
k_capture = 2e-10        # cm3/s, SiH2 + SiH4 -> hot Si2H6
k_stabilize = 4e-10      # cm3/s, collisional stabilization
breakup = 2e7            # 1/s, hot Si2H6 -> SiH2 + SiH4
production = 1e15        # cm-3 s-1, each radical
k_recomb = 1e-10         # cm3/s, SiH3 + SiH3 (two radicals lost per event)
residence = 0.5          # s, gas residence time
kt_joule = const.k*temperature
kt_ev = kt_joule/const.e
mass3 = 31.11*const.atomic_mass
mass2 = 30.10*const.atomic_mass


def mean_speed(mass):
    return 100*np.sqrt(8*kt_joule/(np.pi*mass))


def wall_speed(beta, mass):
    return beta*mean_speed(mass)/(2*(2 - beta))


def mean_life(diff, wall, loss):
    if loss == 0:
        return gap**2/(12*diff) + gap/(2*wall)
    lam = np.sqrt(diff/loss)
    a = gap/(2*lam)
    t = np.tanh(a)
    return (1 - wall*t/(a*(wall + diff/lam*t)))/loss


def gas_density(p):
    return p*const.torr/kt_joule*1e-6


def insertion_constant(n_gas):
    w = k_stabilize*n_gas
    return k_capture*w/(w + breakup)


s3, s2 = wall_speed(beta3, mass3), wall_speed(beta2, mass2)


def lives(p, silane_fraction=1.0):
    n_gas = gas_density(p)
    loss = insertion_constant(n_gas)*n_gas*silane_fraction
    diff = pd_product/p
    return mean_life(diff, s3, 0.0), mean_life(diff, s2, loss)


n_gas = gas_density(pressure)
diff = pd_product/pressure
k_eff = insertion_constant(n_gas)
nu = k_eff*n_gas
tau3, tau2 = lives(pressure)
ratio = tau3/tau2
wall_fraction2 = 1 - nu*tau2


# ---------- test: repeated capture and break-up histories ----------
def capture_history_life(count):
    alive, total = count, 0.0
    while alive:
        total += rng.exponential(1/(k_capture*n_gas), alive).sum()
        t_break = rng.exponential(1/breakup, alive)
        t_stable = rng.exponential(1/(k_stabilize*n_gas), alive)
        alive = int(np.sum(t_break < t_stable))
    return total/count


history_life = capture_history_life(100000)
assert abs(history_life*nu - 1) < 0.02     # sampling error about 0.3 %


# ---------- test: random flights between sticking walls ----------
def flight_life(mass, coll, beta, loss, count):
    """Mean life and wall-death fraction, with no diffusion equation."""
    sigma = 100*np.sqrt(kt_joule/mass)
    x = rng.uniform(0, gap, count)
    v = sigma*rng.standard_normal(count)
    age = np.zeros(count)
    death = (rng.exponential(1/loss, count) if loss
             else np.full(count, np.inf))
    total, at_wall = 0.0, 0
    while x.size:
        t_coll = rng.exponential(1/coll, x.size)
        t_wall = np.where(v > 0, gap - x, x)/np.abs(v)
        hit = t_wall < t_coll
        t = np.minimum(t_wall, t_coll)
        dead = age + t >= death
        stuck = hit & ~dead & (rng.random(x.size) < beta)
        age = np.minimum(age + t, death)
        x = np.where(hit, np.where(v > 0, gap, 0.0), x + v*t)
        v = np.where(hit, -v, sigma*rng.standard_normal(x.size))
        gone = dead | stuck
        if gone.any():
            total += age[gone].sum()
            at_wall += int(stuck.sum())
            keep = ~gone
            x, v, age, death = x[keep], v[keep], age[keep], death[keep]
    return total/count, at_wall/count


coll3 = 1e4*kt_joule/(mass3*diff)
coll2 = 1e4*kt_joule/(mass2*diff)
flight3, _ = flight_life(mass3, coll3, beta3, 0.0, 4000)
flight2, flight_wall2 = flight_life(mass2, coll2, beta2, nu, 100000)
# limiting case: hydrogen passes over without deflecting the silicon atoms,
# so the new radical has a fresh velocity; with deflection it keeps some drift
exchange_share = 0.5
flight_x, _ = flight_life(mass3, coll3*(1 + exchange_share), beta3, 0.0, 4000)
tau3_exchange = mean_life(diff/(1 + exchange_share), s3, 0.0)
assert abs(flight3/tau3 - 1) < 0.06        # sampling error about 1.5 %
assert abs(flight_x/tau3_exchange - 1) < 0.06
assert abs(flight2/tau2 - 1) < 0.03
assert abs(flight_wall2 - wall_fraction2) < 0.02


# ---------- test: finite-volume solution, also with recombination ----------
def slab_mean(wall, loss, k_pair=0.0, cells=1000):
    """Mean density for the given production, from a discretized balance."""
    h = gap/cells
    density = np.zeros(cells)
    for _ in range(80 if k_pair else 1):
        band = np.zeros((3, cells))
        band[0, 1:] = band[2, :-1] = -diff/h**2
        band[1] = 2*diff/h**2 + loss + 2*k_pair*density
        edge = 1/(h/(2*diff) + 1/wall)/h
        band[1, [0, -1]] += edge - diff/h**2
        new = solve_banded((1, 1), band, np.full(cells, production))
        change = np.max(np.abs(new - density))/np.max(new)
        density = 0.5*(new + density) if k_pair else new
    if k_pair:
        assert change < 1e-8
    return density.mean()


assert abs(slab_mean(s3, 0.0)/(production*tau3) - 1) < 1e-3
assert abs(slab_mean(s2, nu)/(production*tau2) - 1) < 1e-3
n3_plain, n2_plain = production*tau3, production*tau2
n3_pair = (np.sqrt(1/tau3**2 + 8*k_recomb*production) - 1/tau3)/(4*k_recomb)
n3_pair_slab = slab_mean(s3, 0.0, k_recomb)
assert abs(n3_pair_slab/n3_pair - 1) < 0.03
extra_sih2 = k_recomb*n3_pair**2/production
ratio_corrected = n3_pair/(n2_plain*(1 + extra_sih2))

# ---------- a true SiH3 + SiH4 loss channel: how fast may it be? ----------
k_critical = 1/(tau3*n_gas)
barrier_needed = kt_ev*np.log(k_capture/k_critical)
ratio_critical = mean_life(diff, s3, k_critical*n_gas)/tau2
# generous prefactor; 0.3 eV allowance for zero-point and method errors
disilane_decay = 1e16*np.exp(-(-energy[0] - 0.3)/kt_ev)
assert disilane_decay*residence < 1e-2
assert ratio > 10 and ratio_corrected > 10
dilute_limit = tau3/mean_life(diff, s2, 0.0)
assert abs(np.divide(*lives(pressure, 1e-7))/dilute_limit - 1) < 1e-3

print("MP2/def2-TZVP energies, no zero-point energy:")
print(f"SiH2+SiH4->Si2H6: {energy[0]:.2f} eV, basis shift {basis_shift[0]:+.2f} eV")
print(f"SiH3+SiH4->Si2H6+H: {energy[1]:.2f} eV, basis shift {basis_shift[1]:+.2f} eV")
print(f"SiH3+SiH4->Si2H5+H2: {energy[2]:.2f} eV, basis shift {basis_shift[2]:+.2f} eV")
print(f"insertion energy shift, all lengths +1 %: {geometry_shift:+.3f} eV")
print(f"inputs: {pressure} Torr, {temperature:.0f} K, gap {gap} cm")
print(f"pressure x diffusion coefficient: {pd_product:.0f} Torr cm2/s")
print(f"wall loss probability SiH3, SiH2: {beta3}, {beta2}")
print(f"capture, stabilization constants: {k_capture:.1e}, {k_stabilize:.1e} cm3/s")
print(f"hot-adduct break-up rate: {breakup:.1e} 1/s")
print(f"production of each radical: {production:.1e} cm-3 s-1")
print(f"silane density: {n_gas:.3e} cm-3")
print(f"stabilization rate: {k_stabilize*n_gas:.3e} 1/s")
print(f"stabilized share of captures: {k_eff/k_capture:.4f}")
print(f"effective insertion constant: {k_eff:.3e} cm3/s")
print(f"insertion frequency: {nu:.3e} 1/s; inverse {1e6/nu:.2f} us")
print(f"capture-history SiH2 life: {history_life*1e6:.2f} us")
print(f"diffusion coefficient: {diff:.1f} cm2/s")
print(f"mean speed SiH3, SiH2: {mean_speed(mass3):.0f}, {mean_speed(mass2):.0f} cm/s")
print(f"wall loss speed SiH3, SiH2: {s3:.0f}, {s2:.0f} cm/s")
print(f"SiH3 diffusion term: {1e3*gap**2/(12*diff):.3f} ms")
print(f"SiH3 wall term: {1e3*gap/(2*s3):.3f} ms")
print(f"SiH3 life: {tau3*1e3:.3f} ms; random flights {flight3*1e3:.3f} ms")
print(f"SiH2 life: {tau2*1e6:.2f} us; random flights {flight2*1e6:.2f} us")
print(f"SiH2 reach before insertion: {10*np.sqrt(diff/nu):.2f} mm")
print(f"velocity-memory length, SiH2: {10*mean_speed(mass2)/coll2:.2f} mm")
print(f"SiH2 share reaching wall: {wall_fraction2:.4f}; flights {flight_wall2:.4f}")
print(f"density ratio SiH3/SiH2: {ratio:.1f}; simple estimate {nu*tau3:.1f}")
print(f"wall-loss flux ratio SiH3/SiH2: {1/wall_fraction2:.1f}")
print(f"exchange without deflection at {exchange_share} of collision rate: SiH3 life {tau3_exchange*1e3:.3f} ms")
print(f"  same from random flights: {flight_x*1e3:.3f} ms")
for p in (0.05, 0.1, 0.3, 1.0):
    a, b = lives(p)
    print(f"at {p} Torr: SiH3 {a*1e3:.3f} ms, SiH2 {b*1e6:.2f} us, ratio {a/b:.1f}")
for f in (0.1, 0.01, 0.001):
    a, b = lives(pressure, f)
    print(f"silane fraction {f}, same D: ratio {a/b:.2f}")
print(f"ratio with no insertion: {dilute_limit:.2f}")
print(f"SiH3-loss constant equal to wall loss: {k_critical:.2e} cm3/s")
print(f"  barrier for that constant: {barrier_needed:.2f} eV; ratio then {ratio_critical:.1f}")
print(f"densities SiH3, SiH2: {n3_plain:.2e}, {n2_plain:.2e} cm-3")
print(f"recombination constant: {k_recomb:.1e} cm3/s")
print(f"SiH3 with recombination: {n3_pair:.2e} cm-3; slab {n3_pair_slab:.2e} cm-3")
print(f"largest extra SiH2 source from SiH3 pairs: {100*extra_sih2:.1f} %")
print(f"density ratio with both corrections: {ratio_corrected:.1f}")
print(f"pumping at {residence} s residence: {100*tau3/residence:.2f} % of SiH3 wall loss")
print(f"disilane thermal decay, upper estimate: {disilane_decay:.1e} 1/s")
print("verified")
```

Running it gives:

```
MP2/def2-TZVP energies, no zero-point energy:
SiH2+SiH4->Si2H6: -2.52 eV, basis shift -0.08 eV
SiH3+SiH4->Si2H6+H: 0.62 eV, basis shift -0.09 eV
SiH3+SiH4->Si2H5+H2: 0.08 eV, basis shift -0.14 eV
insertion energy shift, all lengths +1 %: +0.006 eV
inputs: 0.3 Torr, 500 K, gap 2.5 cm
pressure x diffusion coefficient: 250 Torr cm2/s
wall loss probability SiH3, SiH2: 0.25, 0.7
capture, stabilization constants: 2.0e-10, 4.0e-10 cm3/s
hot-adduct break-up rate: 2.0e+07 1/s
production of each radical: 1.0e+15 cm-3 s-1
silane density: 5.794e+15 cm-3
stabilization rate: 2.318e+06 1/s
stabilized share of captures: 0.1038
effective insertion constant: 2.077e-11 cm3/s
insertion frequency: 1.203e+05 1/s; inverse 8.31 us
capture-history SiH2 life: 8.29 us
diffusion coefficient: 833.3 cm2/s
mean speed SiH3, SiH2: 58334, 59305 cm/s
wall loss speed SiH3, SiH2: 4167, 15967 cm/s
SiH3 diffusion term: 0.625 ms
SiH3 wall term: 0.300 ms
SiH3 life: 0.925 ms; random flights 0.941 ms
SiH2 life: 7.97 us; random flights 8.00 us
SiH2 reach before insertion: 0.83 mm
velocity-memory length, SiH2: 0.36 mm
SiH2 share reaching wall: 0.0409; flights 0.0385
density ratio SiH3/SiH2: 116.1; simple estimate 111.3
wall-loss flux ratio SiH3/SiH2: 24.4
exchange without deflection at 0.5 of collision rate: SiH3 life 1.237 ms
  same from random flights: 1.274 ms
at 0.05 Torr: SiH3 0.404 ms, SiH2 106.79 us, ratio 3.8
at 0.1 Torr: SiH3 0.508 ms, SiH2 52.78 us, ratio 9.6
at 0.3 Torr: SiH3 0.925 ms, SiH2 7.97 us, ratio 116.1
at 1.0 Torr: SiH3 2.383 ms, SiH2 0.92 us, ratio 2580.6
silane fraction 0.1, same D: ratio 13.50
silane fraction 0.01, same D: ratio 2.59
silane fraction 0.001, same D: ratio 1.44
ratio with no insertion: 1.32
SiH3-loss constant equal to wall loss: 1.87e-13 cm3/s
  barrier for that constant: 0.30 eV; ratio then 55.7
densities SiH3, SiH2: 9.25e+11, 7.97e+09 cm-3
recombination constant: 1.0e-10 cm3/s
SiH3 with recombination: 8.05e+11 cm-3; slab 7.83e+11 cm-3
largest extra SiH2 source from SiH3 pairs: 6.5 %
density ratio with both corrections: 94.9
pumping at 0.5 s residence: 0.18 % of SiH3 wall loss
disilane thermal decay, upper estimate: 4.0e-07 1/s
verified
```
